# Normal strain of a coherent silicon-germanium film on silicon (001): a program that tests the result

```python
"""Normal strain of a coherent Si0.7Ge0.3 film on thick Si(001).

Result under test: q = -2 (C12/C11) p, with p = (a_s - a_f)/a_f.
p: in-plane strain, q: normal strain, both relative to the relaxed film;
a_s, a_f: relaxed lattice parameters of substrate and film (angstrom);
C11, C12, C44: cubic elastic constants (GPa). Tension is positive.
The formulas are compared with relaxation of the full stiffness tensor
and with relaxation of a Keating model of tetrahedral bonds.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import least_squares

# Inputs: rounded room-temperature values, except the silicon lattice parameter
x_ge = 0.3
a_si = physical_constants["lattice parameter of silicon"][0] * 1e10
a_ge = 5.658
C11, C12, C44 = 166.0, 64.0, 80.0
C11_ge, C12_ge = 129.0, 48.0
trial_shift = 0.005

# Derived formulas
a_film = (1 - x_ge) * a_si + x_ge * a_ge
p = (a_si - a_film) / a_film
R = 2 * C12 / C11
q = -R * p
c_film = a_film * (1 + q)
biaxial_modulus = C11 + C12 - 2 * C12**2 / C11
stress = biaxial_modulus * p
misfit_si = (a_film - a_si) / a_si
q_from_si = (1 + R) * misfit_si
bulk3 = C11 + 2 * C12
q_111 = -2 * p * (bulk3 - 2 * C44) / (bulk3 + 4 * C44)


def cubic_tensor(c11, c12, c44):
    """Fourth-rank stiffness tensor in the cube axes."""
    d = np.eye(3)
    tensor = c12 * np.einsum("ij,kl->ijkl", d, d)
    tensor += c44 * (np.einsum("ik,jl->ijkl", d, d)
                     + np.einsum("il,jk->ijkl", d, d))
    for m in range(3):
        tensor[m, m, m, m] += c11 - c12 - 2 * c44
    return tensor


def relax_film(tensor, t1, t2, normal, in_plane):
    """Minimise the energy over every strain component with the normal."""
    axes = [np.array(v, float) / np.linalg.norm(v) for v in (t1, t2, normal)]
    n = axes[2]
    fixed = in_plane * sum(np.outer(v, v) for v in axes[:2])
    modes = [(np.outer(n, v) + np.outer(v, n)) / 2 for v in axes]
    hessian = np.array([[np.einsum("ij,ijkl,kl", u, tensor, v)
                         for v in modes] for u in modes])
    force = np.array([np.einsum("ij,ijkl,kl", u, tensor, fixed)
                      for u in modes])
    amplitudes = -np.linalg.solve(hessian, force)
    strain = fixed + sum(s * m for s, m in zip(amplitudes, modes))
    return strain, np.einsum("ijkl,kl->ij", tensor, strain), axes


# Full tensor relaxation, (001) film
tensor = cubic_tensor(C11, C12, C44)
strain, sigma, _ = relax_film(tensor, [1, 0, 0], [0, 1, 0], [0, 0, 1], p)
assert abs(strain[2, 2] - q) < 1e-12
assert np.max(np.abs(strain[2, :2])) < 1e-12
assert np.max(np.abs(sigma[2])) < 1e-10
assert abs(sigma[0, 0] - stress) < 1e-10
assert abs(sigma[1, 1] - stress) < 1e-10
c_relaxed = a_film * (1 + strain[2, 2])
assert abs((c_relaxed - a_si) / a_si - q_from_si) < 1e-12

# Full tensor relaxation, (111) film
strain3, sigma3, axes3 = relax_film(
    tensor, [1, -1, 0], [1, 1, -2], [1, 1, 1], p)
n3 = axes3[2]
assert abs(n3 @ strain3 @ n3 - q_111) < 1e-12
assert np.max(np.abs(sigma3 @ n3)) < 1e-10
assert q_111 < q

# Poisson ratio along the cube axes from the inverse stiffness matrix
stiffness = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
compliance = np.linalg.inv(stiffness)
poisson = -compliance[0, 1] / compliance[0, 0]
assert abs(poisson - C12 / (C11 + C12)) < 1e-12
assert abs(-2 * poisson / (1 - poisson) * p - q) < 1e-12

# Keating model: bond length 1, four bonds around an atom
bonds = np.array([[1, 1, 1], [1, -1, -1],
                  [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
ratio = C12 / C11
angle_weight = 4 * (1 - ratio) / (2 + 6 * ratio)


def keating_terms(stretches, shift=np.zeros(3)):
    """Square roots of the bond-length and bond-angle energy terms."""
    r = bonds * (1 + np.asarray(stretches)) + shift
    lengths = [v @ v - 1 for v in r]
    angles = [np.sqrt(angle_weight) * (r[i] @ r[j] + 1 / 3)
              for i, j in combinations(range(4), 2)]
    return np.array(lengths + angles)


def keating_energy(e1, e2):
    return np.sum(keating_terms([e1, e2, 0.0])**2)


def relax_keating(in_plane):
    """Relax the normal strain and the sublattice displacement together."""
    fit = least_squares(
        lambda v: keating_terms([in_plane, in_plane, v[0]], v[1:]),
        [0.0, 0.01, -0.02, 0.015], jac="3-point",
        ftol=1e-15, xtol=1e-15, gtol=1e-15)
    return fit.x[0], fit.x[1:]


h = 1e-3
k11 = (keating_energy(h, 0) - 2 * keating_energy(0, 0)
       + keating_energy(-h, 0)) / h**2
k12 = (keating_energy(h, h) - keating_energy(h, -h)
       - keating_energy(-h, h) + keating_energy(-h, -h)) / (4 * h**2)
# the finite-difference error is of order h squared
assert abs(k12 / k11 - ratio) < 1e-5

small_p = -1e-4
small_q, small_shift = relax_keating(small_p)
# the linear law is missed only by a relative amount of the order of the strain
assert abs(small_q / (-2 * k12 / k11 * small_p) - 1) < 2e-4

q_keating, shift = relax_keating(p)
q_finite = np.sqrt(1 - R * (2 * p + p**2)) - 1
# tolerance set by the stopping accuracy of the minimiser
assert abs(q_keating - q_finite) < 1e-7
assert np.max(np.abs(shift)) < 1e-6

# Sensitivity to the elastic constants and to Vegard's line
C11_mix = (1 - x_ge) * C11 + x_ge * C11_ge
C12_mix = (1 - x_ge) * C12 + x_ge * C12_ge
q_mix = -2 * C12_mix / C11_mix * p
a_lower = a_film - trial_shift
p_lower = (a_si - a_lower) / a_lower
q_lower = -R * p_lower
assert abs(q_lower - q) > max(abs(q_mix - q), abs(q_finite - q))
assert 0.0094 < q < 0.0097

print(f"Ge fraction x: {x_ge:.1f}")
print(f"Si lattice parameter: {a_si:.4f} angstrom")
print(f"Ge lattice parameter (input): {a_ge:.4f} angstrom")
print(f"Si C11, C12, C44 (input): {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Ge C11, C12 (input): {C11_ge:.0f}, {C12_ge:.0f} GPa")
print(f"Vegard film lattice parameter: {a_film:.4f} angstrom")
print(f"film minus Si lattice parameter: {a_film - a_si:.4f} angstrom")
print(f"in-plane strain p: {100 * p:.3f} percent")
print(f"elastic ratio R = 2 C12/C11: {R:.4f}")
print(f"Poisson ratio, cube axes: {poisson:.4f}")
print(f"normal strain q, formula: {100 * q:.3f} percent")
print(f"normal strain q, full tensor: {100 * strain[2, 2]:.3f} percent")
print(f"film parameter c along normal: {c_film:.4f} angstrom")
print(f"misfit relative to Si: {100 * misfit_si:.3f} percent")
print(f"normal strain relative to Si: {100 * q_from_si:.3f} percent")
print(f"first-order volume change 2p+q: {100 * (2 * p + q):.3f} percent")
print(f"q if volume were conserved, -2p: {-200 * p:.3f} percent")
print(f"biaxial modulus (001): {biaxial_modulus:.1f} GPa")
print(f"in-plane stress: {stress:.3f} GPa")
print(f"largest normal traction: {np.max(np.abs(sigma[2])):.1e} GPa")
print(f"normal strain, (111) film: {100 * q_111:.3f} percent")
print(f"interpolated C11, C12: {C11_mix:.1f}, {C12_mix:.1f} GPa")
print(f"q, interpolated constants: {100 * q_mix:.3f} percent")
print(f"trial lowering of film parameter: {trial_shift:.3f} angstrom")
print(f"p, lowered film parameter: {100 * p_lower:.3f} percent")
print(f"q, lowered film parameter: {100 * q_lower:.3f} percent")
print(f"q, finite-strain formula: {100 * q_finite:.3f} percent")
print(f"q, relaxed Keating model: {100 * q_keating:.3f} percent")
print(f"Keating C12/C11, finite differences: {k12 / k11:.5f}")
print(f"input C12/C11: {ratio:.5f}")
print(f"Keating -q/p at p = {100 * small_p:.2f} percent: "
      f"{-small_q / small_p:.4f}")
print("no test failed")
```

Printed output:

```
Ge fraction x: 0.3
Si lattice parameter: 5.4310 angstrom
Ge lattice parameter (input): 5.6580 angstrom
Si C11, C12, C44 (input): 166, 64, 80 GPa
Ge C11, C12 (input): 129, 48 GPa
Vegard film lattice parameter: 5.4991 angstrom
film minus Si lattice parameter: 0.0681 angstrom
in-plane strain p: -1.238 percent
elastic ratio R = 2 C12/C11: 0.7711
Poisson ratio, cube axes: 0.2783
normal strain q, formula: 0.955 percent
normal strain q, full tensor: 0.955 percent
film parameter c along normal: 5.5516 angstrom
misfit relative to Si: 1.254 percent
normal strain relative to Si: 2.221 percent
first-order volume change 2p+q: -1.522 percent
q if volume were conserved, -2p: 2.477 percent
biaxial modulus (001): 180.7 GPa
in-plane stress: -2.237 GPa
largest normal traction: 0.0e+00 GPa
normal strain, (111) film: 0.540 percent
interpolated C11, C12: 154.9, 59.2 GPa
q, interpolated constants: 0.946 percent
trial lowering of film parameter: 0.005 angstrom
p, lowered film parameter: -1.148 percent
q, lowered film parameter: 0.886 percent
q, finite-strain formula: 0.944 percent
q, relaxed Keating model: 0.944 percent
Keating C12/C11, finite differences: 0.38554
input C12/C11: 0.38554
Keating -q/p at p = -0.01 percent: 0.7710
no test failed
```
